# Mobility of a two-dimensional electron gas limited by a distant charged plane

Q: An electron sheet in an oxide heterostructure is scattered by charges on a plane some distance away. I expect the mobility to depend on the effective mass and the permittivity. What model do you start from?

A: The sheet has density $n$, isotropic mass $m$ and degeneracy $g$, counting spin and valleys. It is cold, so only electrons at the Fermi wavenumber $k=\sqrt{4\pi n/g}$ carry current. A parallel plane at distance $d$ holds $n_i$ single charges per area at random positions, and $n_i$ stays fixed when $n$ or $d$ changes. One permittivity $\varepsilon$ holds everywhere, the sheet is first taken as infinitely thin, and no other scattering is present.

Take one negative charge on the plane; a positive one reverses the sign of the potential, which will be squared. Let $U(q,z)$ be the potential energy of an electron at in-plane wavenumber $q$, and $\delta n$ the induced electron density in the sheet at $z=0$. Poisson's equation is

$$-U''+q^2U=\frac{e^2}{\varepsilon}\left[\delta(z+d)+\delta n\,\delta(z)\right].$$

A unit source at $z_0$ gives $e^{-q|z-z_0|}/(2q)$, whose slope drops by 1 at $z_0$, as required. With the linear response $\delta n=-\Pi U(q,0)$, the potential in the sheet obeys

$$U=\frac{e^2}{2\varepsilon q}\left(e^{-qd}-\Pi U\right).$$

Collecting the terms in $U$,

$$U=\frac{e^2e^{-qd}}{2\varepsilon(q+q_s)},\qquad q_s=\frac{e^2\Pi}{2\varepsilon}.$$

Q: That hides the difficulty in $\Pi$. It should depend on $q$.

A: For non-interacting electrons it doesn't, as long as $q<2k$, and elastic scattering on the Fermi circle cannot transfer more than $2k$. In first-order perturbation theory a state $\mathbf k'$ acquires admixtures of $\mathbf k'\pm\mathbf q$. The two contribute equally after summation over the filled disc, so

$$\Pi=2g\int\frac{d^2k'}{(2\pi)^2}\frac{f_{k'}}{E_{\mathbf k'+\mathbf q}-E_{\mathbf k'}},$$

taken as a principal value. With $\mathbf q$ along $x$, the denominator is $(\hbar^2q/m)(k_x+q/2)$. Integrating over $k_y$ gives the chord $2\sqrt{k^2-k_x^2}$, hence

$$\Pi=\frac{gm}{\pi^2\hbar^2q}\,I,\qquad I=P\!\int_{-k}^{k}\frac{\sqrt{k^2-p^2}}{p+a}\,dp,\quad a=\frac q2.$$

Use $k^2-p^2=(k^2-a^2)-(p+a)(p-a)$:

$$I=(k^2-a^2)\,P\!\int_{-k}^{k}\frac{dp}{(p+a)\sqrt{k^2-p^2}}-\int_{-k}^{k}\frac{p-a}{\sqrt{k^2-p^2}}\,dp.$$

The second term, with its sign, is $\pi a$, because its odd part vanishes. In the first, put $p=k\cos\theta$ and $t=\tan(\theta/2)$; it becomes

$$P\!\int_0^\infty\frac{2\,dt}{(k+a)-(k-a)t^2}.$$

For $a<k$, rescaling $t$ makes this proportional to $P\int_0^\infty ds/(1-s^2)$. The substitution $s\to1/s$ turns the part above 1 into minus the part below 1, so the integral is zero. Therefore $I=\pi q/2$ and

$$\Pi=D=\frac{gm}{2\pi\hbar^2},$$

the density of states. It contains no $n$, so $q_s$ doesn't depend on carrier density either.

Q: What exactly do you mean by strong screening? Is it $q_s\gg k$?

A: The condition concerns the wavenumbers that survive the distance. The factor $e^{-qd}$ removes those much larger than $1/d$, so strong screening here means $q_sd\gg1$. Then $q$ can be dropped beside $q_s$, and since $e^2/(2\varepsilon q_s)=1/D$,

$$U\simeq\frac{e^{-qd}}{D}.$$

The permittivity has gone. A larger $\varepsilon$ weakens the charge on the plane and the electrons' own response in the same proportion.

Q: You still need a scattering time, and small deflections hardly slow an electron down.

A: That is accounted for by the transport weight. In area $A$, the matrix element of one charge is $U/A$ times a phase. For random positions the phases average out between different charges, so $n_iA$ charges add their squares. The golden rule gives the transition rate

$$W=\frac{2\pi}{\hbar}\frac{n_i}{A}U^2\,\delta(E-E').$$

Let a small field create the deviation $f_1=c\cos\theta$ on the Fermi circle. Elastic collisions through an angle $\alpha$ change it at the rate

$$\sum W\,c\,[\cos(\theta+\alpha)-\cos\theta]=-c\cos\theta\sum W(1-\cos\alpha),$$

because the term in $\sin\alpha$ is odd and cancels. The sum over final states is $A\,m/(2\pi\hbar^2)\int dE'\int_0^{2\pi}d\alpha/(2\pi)$; spin and valley don't change. Thus

$$\frac1\tau=\frac{n_im}{\pi\hbar^3}\int_0^\pi U^2(1-\cos\alpha)\,d\alpha.$$

In a steady field $\mathcal E$ the Fermi disc is displaced by $e\mathcal E\tau/\hbar$, which gives a drift speed $e\mathcal E\tau/m$ and $\mu=e\tau/m$.

Now use $q=2k\sin(\alpha/2)$. Then $1-\cos\alpha=q^2/(2k^2)$ and $d\alpha=dq/[k\cos(\alpha/2)]$, so

$$\frac1\tau=\frac{n_im}{2\pi\hbar^3k^3}\int_0^{2k}\frac{U^2q^2\,dq}{\sqrt{1-(q/2k)^2}}.$$

Q: So the answer is an integral. Where is the power law?

A: It needs a second condition, $kd\gg1$. Then $q\sim1/d$ lies far below $2k$, the square root is close to 1, and the upper limit may go to infinity:

$$\int_0^\infty q^2e^{-2qd}\,dq=\frac{2}{(2d)^3}=\frac1{4d^3}.$$

Substituting $U=e^{-qd}/D$ and $D^2=g^2m^2/(4\pi^2\hbar^4)$,

$$\frac1\tau=\frac{n_im}{8\pi\hbar^3k^3d^3D^2}=\frac{\pi\hbar n_i}{2g^2m(kd)^3}.$$

The mass cancels in $e\tau/m$. With $k^3=8\pi^{3/2}n^{3/2}/g^{3/2}$,

$$\mu_0=\frac{2g^2e(kd)^3}{\pi\hbar n_i}=16\sqrt{\pi g}\,\frac e\hbar\,\frac{n^{3/2}d^3}{n_i}.$$

So in this limit your expected dependence on mass and permittivity disappears. For the permittivity, this relies on its being the same on both sides of the charged plane; if the plane lies at a surface, the ratio of the two permittivities stays in the prefactor. Mass and permittivity also remain in the condition $q_sd\gg1$.

Q: Does strong screening cause both powers?

A: No. The factor $k^{-3}$ in the rate, and hence $n^{3/2}$, comes from small-angle kinematics: $k^{-2}$ from the loss of forward momentum and $k^{-1}$ from converting angle to $q$. To see what screening does, keep $kd\gg1$ but take $q_sd\ll1$. Then $U\simeq q_se^{-qd}/(Dq)$ and

$$\int_0^\infty q^2U^2dq=\frac{q_s^2}{D^2}\int_0^\infty e^{-2qd}dq=\frac{q_s^2}{2D^2d}.$$

This is $1/(4D^2d^3)$ times $2(q_sd)^2$, a factor far below 1. The rate is therefore smaller than the strong-screening formula would give, and

$$\mu_{\rm weak}=\frac{\mu_0}{2(q_sd)^2}\propto\frac{n^{3/2}d}{n_i}.$$

Strong screening changes the distance law from $d$ to $d^3$ and leaves the density power alone. The full integral at $d=2000$ nm gives powers 1.500 and 2.999 for $n$ and $d$. With screening switched off by an artificial relative permittivity of $10^9$, they are 1.500 and 1.001.

Q: In a doped structure the charges on the plane may be the donors that supply the electrons. Then you cannot hold $n_i$ fixed.

A: Correct. If $n_i$ grows in proportion to $n$, the result becomes $\mu_0\propto n^{1/2}d^3$. The power $3/2$ belongs to a density changed by a gate, or by polarization, with the charged plane left as it is.

Q: Give me numbers, and don't choose a distance so large that the limits hold automatically.

A: Take parameters in the regime of a cold (Mg,Zn)O/ZnO electron gas: $m=0.3\,m_e$ and relative permittivity 8.5, both rough, with $g=2$. Let $n=10^{12}$ cm$^{-2}$, $n_i=5\times10^{11}$ cm$^{-2}$ and $d=15$ nm. The plane stands for charge buried under a thick cap whose permittivity is close to that of the barrier. It doesn't stand for charge on a bare surface: vacuum outside pushes more of the field into the oxide, so the same charge scatters more strongly and the mobility is well below the values given here.

These give $k=0.2507$ nm$^{-1}$, $q_s=1.334$ nm$^{-1}$ and a Fermi energy of 7.98 meV. Thus $kd=3.76$ and $q_sd=20.0$. In SI units,

$$\frac{n^{3/2}d^3}{n_i}=\frac{10^{24}\times3.375\times10^{-24}}{5\times10^{15}}=6.75\times10^{-16}\ {\rm m^2}.$$

Multiplying by $16\sqrt{2\pi}=40.1$ and $e/\hbar=1.519\times10^{15}$ V$^{-1}$s$^{-1}$ gives $\mu_0=41.1$ m$^2$/Vs, or $4.11\times10^5$ cm$^2$/Vs. The full angular integral gives $4.61\times10^5$ cm$^2$/Vs, 12% above the leading law.

Q: Why above? Dropping terms could have erred either way.

A: There are two competing corrections. The weight $4d^3q^2e^{-2qd}$ has averages $\langle q\rangle=3/(2d)$ and $\langle q^2\rangle=3/d^2$. Expand

$$(1+q/q_s)^{-2}=1-\frac{2q}{q_s}+\frac{3q^2}{q_s^2}+\dots,$$

$$\left[1-(q/2k)^2\right]^{-1/2}=1+\frac{q^2}{8k^2}+\dots$$

Relative to its leading value, the rate is therefore

$$1-\frac3{q_sd}+\frac9{(q_sd)^2}+\frac3{8(kd)^2}+\dots$$

On inversion, the square of the first correction cancels the term $9/(q_sd)^2$:

$$\frac\mu{\mu_0}=1+\frac3{q_sd}-\frac3{8(kd)^2}+\dots$$

Here this is $1+0.150-0.027=1.123$, against 1.120 from the integral. Incomplete screening raises the mobility because the true potential, with $q+q_s$ below, is weaker than $e^{-qd}/D$. Larger angles lower it.

For this infinitely thin sheet, the local powers at 15 nm are 1.53 for $n$ and 2.93 for $d$. With all else fixed, the ratio of full to leading mobility falls from 1.146 at 10 nm to 1.068 at 30 nm and 1.022 at 100 nm.

Q: Your sheet has no thickness. At 15 nm that looks dangerous.

A: It matters. Let the electrons occupy $z>0$ with the trial density $\rho=b^3z^2e^{-bz}/2$ and amplitude $\sqrt\rho$. The kinetic energy per electron is $\hbar^2b^2/(8m)$. With no field deep in the layer, the field at $z$ comes from the fraction of electrons beyond it,

$$R=e^{-t}(1+t+t^2/2),\qquad t=bz.$$

The electrostatic energy per electron is then

$$\frac{e^2n}{2\varepsilon}\int_0^\infty R^2dz=\frac{e^2n}{2\varepsilon b}\,\frac{33}{16}.$$

Setting the derivative of the total energy to zero,

$$\frac{\hbar^2b}{4m}=\frac{33e^2n}{32\varepsilon b^2}\quad\Rightarrow\quad b^3=\frac{33me^2n}{8\hbar^2\varepsilon}.$$

For the example $b=0.702$ nm$^{-1}$, and the mean depth $3/b$ is 4.3 nm.

Thickness acts twice. It multiplies the external potential by $\langle e^{-qz}\rangle\simeq1-q\langle z\rangle$, and the electrons' mutual repulsion by $\langle e^{-q|z-z'|}\rangle\simeq1-q\langle|z-z'|\rangle$. The first weakens scattering; the second weakens screening. The integral of $R^2$ is also the mean of the smaller of $z$ and $z'$, so

$$\langle|z-z'|\rangle=\frac6b-2\,\frac{33}{16b}=\frac{15}{8b}.$$

For this fixed profile the net effect is an added distance $3/b-15/(8b)=9/(8b)$, which is 1.60 nm. In the full integral, thickness then raises the mobility from $4.61\times10^5$ to $6.37\times10^5$ cm$^2$/Vs. Two effects are left out, and they partly cancel. The layer deforms in the field of the charge, which adds about 0.4 nm, and electrons enter a barrier of finite height, which removes about 0.6 nm if it stands 0.3 eV above the Fermi level.

Q: You also let electrons screen as if they ignored each other's exchange.

A: The Hubbard local field gives a rough size for that omission. It is an approximation: it multiplies the induced repulsion by $1-G$, with $G=q/(g\sqrt{q^2+k^2})\simeq q/(gk)$, because electrons of like spin and valley keep apart. Weaker mutual repulsion lets a larger effective potential remain, by the factor $1+q/(gk)$. Collecting all terms of first order in $q$ as an exponential,

$$U\simeq\frac{e^{-qd_{\rm eff}}}{D},\qquad d_{\rm eff}=d+\frac1{q_s}+\frac9{8b}-\frac1{gk}.$$

The three shifts are $+0.75$, $+1.60$ and $-1.99$ nm. Exchange without thickness gives $3.21\times10^5$ cm$^2$/Vs; both together give $4.64\times10^5$, close to the thin-sheet value.

I wouldn't read that near-cancellation as precision. For $g=2$ the exchange energy per area is $-2e^2n^2/(3\pi\varepsilon k)$, which varies as $n^{3/2}$. Its second derivative with respect to $n$, $-e^2/(2\pi\varepsilon k)$, corrects the repulsion $e^2/(2\varepsilon q)$ at small $q$, so $G\simeq q/(\pi k)$ there. For a thin sheet the exchange shift is then $-1/(\pi k)=-1.27$ nm instead of $-1.99$ nm, and the thickness of the layer reduces it further. The second derivative weights transfers near $2k$, where thickness cuts the interaction to about one half, so the shift is about $-0.6$ nm for the fixed profile and about $-0.75$ nm if the layer may deform. It no longer outweighs the thickness shift. The spacing $1/\sqrt{\pi n}=5.6$ nm is nearly four times the effective Bohr radius $2/q_s=1.5$ nm, so correlation cannot be ignored without a check; in the long-wave limit of a thin sheet it adds roughly $-0.2$ nm, much less than exchange. Nor is $d_{\rm eff}$ more than a first-order guide: $(15.36/15)^3=1.07$, while the integral with both effects lies 13% above $\mu_0$.

Q: Linear screening and the Born approximation could fail before any of this matters.

A: Compare the rms potential with the Fermi energy. In the leading limit,

$$\langle U^2\rangle=\frac{n_i}{2\pi D^2}\int_0^\infty q\,e^{-2qd}dq=\frac{n_i}{8\pi D^2d^2}.$$

Since $D=n/E_F$,

$$\frac{U_{\rm rms}}{E_F}=\frac{\sqrt{n_i/8\pi}}{nd}.$$

This is 0.094 here, and 0.090 with finite $q_s$. The phase gained across one potential hill is about $U_{\rm rms}d/(\hbar v_F)$, where $v_F$ is the Fermi velocity, or $(U_{\rm rms}/E_F)(kd/2)=0.17$. Both are small. Lowering $n$ raises the first ratio as $1/n$; when it nears 1, parts of the sheet are already empty, linear screening fails and the power law has no basis. At still lower density the sheet breaks into puddles.

Q: What about temperature, higher subbands and leakage through the barrier?

A: At 2 K they are minor for these numbers, if temperature means only the thermal spread of electron energies. Acoustic phonons are left out; in a piezoelectric oxide such as ZnO their correction can be larger than the thermal one given here. In the leading law $\tau\propto E^{3/2}$, and the thermal average of $E\tau$ gives the mobility factor

$$1+\frac{\pi^2}{6}\cdot\frac52\cdot\frac32\left(\frac{k_BT}{E_F}\right)^2,$$

which is 1.003. In the electrostatic potential of the trial density, the lowest level lies 13.6 meV below the flat region; in a self-consistent potential the depth is only about 10 meV. Both exceed the Fermi energy of 7.98 meV, and neither potential binds a second level.

If all the plane's field lines crossed the barrier, the field would be 0.106 MV/cm and the voltage drop 0.16 V. For a rough barrier of 0.3 eV above the Fermi level, tilted by that drop, the tunnelling exponent $2\int\!\sqrt{2m\Phi}\,dz/\hbar$, with $\Phi$ the local barrier height, is 39. The factor is about $10^{-17}$.

Q: Then may I use your mobility for a room-temperature oxide transistor?

A: No, because optical phonons take over. For polar coupling, the squared matrix element in volume $V$ is $e^2\hbar\omega\Delta/(2\varepsilon_0VQ^2)$, where $\Delta$ is the difference of the inverse relative permittivities at high and low frequency. Summing over the normal component of $\mathbf Q$ replaces $1/Q^2$ by $1/(2q)$ per unit thickness. The golden rule for a slow electron that absorbs one phonon then gives

$$\frac1{\tau_{\rm ph}}=N\,\frac{e^2\omega\Delta\,m}{4\varepsilon_0\hbar^2q_0},\qquad q_0=\sqrt{\frac{2m\omega}{\hbar}}.$$

With rough values of 72 meV and a high-frequency permittivity of 3.7, the occupation $N$ at 300 K is 0.066 and the formula gives 230 cm$^2$/Vs. It takes the sheet as infinitely thin. Since $q_0=0.75$ nm$^{-1}$ is comparable with $b$, thickness weakens the coupling within the lowest level, by about a factor of three for the trial density. But a 72 meV phonon can also lift the electron into higher levels, and these add to the rate. With all of them counted, the mobility is close to that of a slow electron in bulk, which is $\pi/2$ times the thin-sheet value, or roughly 350 cm$^2$/Vs. Even so, it lies far below the cold value for the distant plane.

Q: And how does the cold result sit beside real structures?

A: The best (Mg,Zn)O/ZnO samples reach, roughly, $10^5$ to $10^6$ cm$^2$/Vs at low temperature, so the example falls in that range, but only because of the distance chosen. At 100 nm, with $n$ and $n_i$ unchanged, the plane alone would allow $1.2\times10^8$ cm$^2$/Vs, so other scattering must set the limit. The assumption most easily broken is the clean channel. In the thin-sheet Born model, $5.8\times10^8$ cm$^{-2}$ of charge inside the channel scatters as strongly as the whole plane, although the plane holds nearly 900 times more. The Born approximation overstates the scattering by a charge so close, so the real amount may be a few times larger. Even then, stray charge amounting to a small fraction of the plane's would halve the mobility. Alloy disorder and interface roughness would lower it further, while charges that avoid one another on the plane would scatter less than random ones. In amorphous oxide channels, with mobilities of roughly 10 cm$^2$/Vs, disorder within the channel invalidates the picture of long free paths.

Q: When would a measured $n^{3/2}$ persuade you that the distant plane is responsible?

A: Not by itself. It does speak against charges inside the channel: in a thin sheet with $q_s\gg2k$ they give $U\simeq1/D$ at every angle, and the rate then hardly depends on $n$. In the example $q_s$ is only 2.7 times $2k$ and the layer has thickness, so some dependence remains, but in the Born model it is clearly weaker than $n^{3/2}$ for charges at the interface, in the core of the layer or spread evenly through the oxide, with powers of about 0.3 to 0.8. A sheet of charge in the deep tail of the layer is an exception: the layer withdraws from it as $n$ grows, and the power can exceed $3/2$. But the power tends to the same $3/2$ whenever $kd\gg1$ and $d$ is much larger than the thickness of the electron layer, whether screening is strong or weak, so it tests neither the distance nor the screening. At moderate distances it departs only a little. In the example the thinning of the layer as $n$ grows lowers it to about 1.4, while exchange, whose shift shrinks as $n$ grows, brings it back to about 1.5 or slightly above, depending on the local field used. I would want $\mu\propto d^3$ across samples with equal $n$ and $n_i$, with $kd$ and $q_sd$ both large, $d$ much larger than the thickness of the electron layer, and the other scattering known to be weaker. The main values of the example are collected in the numerical output below.

## Computed values

```
effective mass: 0.3 m_e
relative permittivity: 8.5
electron density n: 1e+12 cm^-2
plane charge density n_i: 5e+11 cm^-2
separation d: 15 nm
temperature: 2 K
Fermi wavenumber k_F: 0.2507 nm^-1
screening wavenumber q_TF: 1.334 nm^-1
k_F d: 3.76
q_TF d: 20.01
Fermi energy: 7.98 meV
leading mobility: 4.113e+05 cm2/Vs
leading scattering time: 70.15 ps
full-integral mobility: 4.606e+05 cm2/Vs
full / leading: 1.12
first-correction estimate of ratio: 1.123
local power of n, example: 1.53
local power of d, example: 2.927
powers of n, d at 2000 nm: 1.500, 2.999
same, screening off: 1.500, 1.001
power of n at 2000 nm if n_i follows n: 0.5
d = 5 nm: leading 1.523e+04, full 1.823e+04 cm2/Vs, ratio 1.197
d = 10 nm: leading 1.219e+05, full 1.397e+05 cm2/Vs, ratio 1.146
d = 30 nm: leading 3.290e+06, full 3.514e+06 cm2/Vs, ratio 1.068
d = 100 nm: leading 1.219e+08, full 1.245e+08 cm2/Vs, ratio 1.022
profile parameter b: 0.7019 nm^-1
mean electron depth 3/b: 4.274 nm
distance shift, finite screening: 0.75 nm
distance shift, thickness: 1.6 nm
distance shift, exchange: -1.99 nm
mobility with thickness: 6.373e+05 cm2/Vs
mobility with exchange: 3.207e+05 cm2/Vs
mobility with both: 4.643e+05 cm2/Vs
lowest subband below flat level: 13.6 meV
rms potential / Fermi energy: 0.0897
Born parameter: 0.169
thermal mobility factor at 2 K: 1.0029
field of charged plane: 0.106 MV/cm
voltage drop over d: 0.16 V
barrier height, rough: 0.3 eV
tunnelling exponent: 39.3
tunnelling factor: 8.7e-18
equivalent charge in channel: 5.77e+08 cm^-2
optical phonon energy, rough: 72 meV
high-frequency permittivity, rough: 3.7
phonon occupation at 300 K: 0.0658
phonon-limited mobility at 300 K: 226 cm2/Vs
```
